# Gauge-origin dependence of the helium magnetisability in small Gaussian basis sets: verification in Python

```python
"""Helium magnetisability with a displaced gauge origin, restricted Hartree-Fock.

Result under test (atomic units, field along z, nucleus at the origin):
    xi(d) = -<r^2>/3 - (d^2/2) (1 - t)
d    : distance of the gauge origin from the nucleus, perpendicular to the field
<r^2>: mean square radius per electron
t    : velocity sum rule in the p basis; t = 0 without p functions
With p functions of the same exponents as the s functions,
    1 - t = 2 c.w - 2 w.A^-1.w,   w_i = -(dE/dalpha_i)/(12 c_i),
so t = 1 whenever the s exponents make the energy stationary.
c: coefficients of exp(-alpha r^2); A: matrix of h + J - eps in the p space.
The formula is compared with energies of complex SCF runs in finite fields.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import minimize, root
from pyscf import gto

PI = np.pi
Z = 2.0


def s_integrals(a, b):
    """Overlap and core Hamiltonian between exp(-a r^2) and exp(-b r^2)."""
    p = a[:, None] + b[None, :]
    overlap = (PI / p) ** 1.5
    kinetic = 3 * a[:, None] * b[None, :] / p * overlap
    return overlap, kinetic - Z * 2 * PI / p


def repulsion(p, q):
    return 2 * PI ** 2.5 / (p * q * np.sqrt(p + q))


def s_coulomb(a, b, source, c):
    """Matrix of the potential J made by the orbital (source, c)."""
    p = (a[:, None] + b[None, :])[:, :, None, None]
    q = source[:, None] + source[None, :]
    return np.einsum('ijkl,k,l->ij', repulsion(p, q), c, c)


def total_energy(a, c):
    overlap, core = s_integrals(a, a)
    norm = c @ overlap @ c
    return 2 * (c @ core @ c) / norm + c @ s_coulomb(a, a, a, c) @ c / norm**2


def scf(a):
    """Occupied orbital: coefficients and orbital energy."""
    overlap, core = s_integrals(a, a)
    c = eigh(core, overlap)[1][:, 0]
    change = 1.0
    for _ in range(60):
        eps, vectors = eigh(core + s_coulomb(a, a, a, c), overlap)
        new = vectors[:, 0]
        new = new * np.sign(new @ overlap @ c)
        change = np.sqrt(abs((new - c) @ overlap @ (new - c)))
        c = new
    assert change < 1e-9
    return c * np.sign(c.sum()), eps[0]


def energy_gradient(a):
    """dE/dalpha_i at fixed, stationary coefficients, by complex step."""
    c, _ = scf(a)
    step = 1e-20
    grad = np.zeros(len(a))
    for i in range(len(a)):
        shifted = a.astype(complex)
        shifted[i] += 1j * step
        grad[i] = total_energy(shifted, c).imag / step
    return grad


def optimise(start):
    def value(x):
        return total_energy(np.exp(x), scf(np.exp(x))[0])

    def slope(x):
        return np.exp(x) * energy_gradient(np.exp(x))

    rough = minimize(value, np.log(start), jac=slope, method='BFGS')
    fine = root(slope, rough.x, tol=1e-13)
    assert abs(value(fine.x) - rough.fun) < 1e-7
    return np.sort(np.exp(fine.x))


def p_overlap(a, b):
    p = a[:, None] + b[None, :]
    return 0.5 / p * (PI / p) ** 1.5


def p_response(a, b):
    """p exponents b: returns t, amplitudes A^-1 g, matrix A."""
    c, eps = scf(a)
    p = b[:, None] + b[None, :]
    overlap = p_overlap(b, b)
    kinetic = 5 * b[:, None] * b[None, :] / p * overlap
    nuclear = -Z * 2 * PI / (3 * p**2)
    pp = p[:, :, None, None]
    q = a[:, None] + a[None, :]
    kernel = repulsion(pp, q) * (1 / pp + 0.5 / (pp + q)) / 3
    coulomb = np.einsum('ijkl,k,l->ij', kernel, c, c)
    A = kinetic + nuclear + coulomb - eps * overlap
    g = p_overlap(b, a) @ (-2 * a * c)
    amplitude = np.linalg.solve(A, g)
    return 2 * g @ amplitude, amplitude, A


def residual_moment(a, b):
    """w_j = <y^2 exp(-b_j r^2)| (h + J - eps) phi>, by complex step in b_j."""
    c, eps = scf(a)
    step = 1e-20
    shifted = b + 1j * step
    overlap, core = s_integrals(shifted, a)
    rows = (core + s_coulomb(shifted, a, a, c) - eps * overlap) @ c
    return -rows.imag / step / 3


def mean_r2(a):
    c, _ = scf(a)
    p = a[:, None] + a[None, :]
    return c @ (1.5 / p * (PI / p) ** 1.5) @ c


def library_integrals(s_exp, p_exp):
    shells = [[0, [float(x), 1.0]] for x in s_exp]
    shells += [[1, [float(x), 1.0]] for x in p_exp]
    mol = gto.M(atom='He 0 0 0', basis={'He': shells}, verbose=0)
    n = mol.nao
    S = mol.intor('int1e_ovlp')
    # x d/dy - y d/dx turns a p_y function into p_x and p_x into -p_y
    turn = np.zeros((n, n))
    for k in range(len(p_exp)):
        ix = len(s_exp) + 3 * k
        turn[ix, ix + 1] = 1.0
        turn[ix + 1, ix] = -1.0
    return dict(S=S, h=mol.intor('int1e_kin') + mol.intor('int1e_nuc'),
                eri=mol.intor('int2e').reshape(n, n, n, n),
                r=mol.intor('int1e_r'),
                rr=mol.intor('int1e_rr').reshape(3, 3, n, n),
                grad=-mol.intor('int1e_ipovlp'), rot=S @ turn)


def field_scf(m, B, d):
    """Complex RHF in field B along z with gauge origin d = (dx, dy)."""
    dx, dy = d
    angular = -1j * (m['rot'] - dx * m['grad'][1] + dy * m['grad'][0])
    square = (m['rr'][0, 0] + m['rr'][1, 1] - 2 * dx * m['r'][0]
              - 2 * dy * m['r'][1] + (dx**2 + dy**2) * m['S'])
    h = m['h'] + 0.5 * B * angular + B**2 / 8 * square
    C = eigh(h, m['S'])[1]
    old = energy = 0.0
    for _ in range(60):
        P = 2 * np.outer(C[:, 0], C[:, 0].conj())
        J = np.einsum('ijkl,lk->ij', m['eri'], P)
        K = np.einsum('ijkl,jk->il', m['eri'], P)
        F = h + J - 0.5 * K
        old, energy = energy, 0.5 * np.trace(P @ (h + F)).real
        eps, C = eigh(F, m['S'])
    assert abs(energy - old) < 1e-11
    return energy, eps, C


def xi_from_energies(m, d, B=0.005):
    e0, e1, e2 = [field_scf(m, x, d)[0] for x in (0.0, B, 2 * B)]
    d1 = 2 * (e1 - e0) / B**2
    d2 = 2 * (e2 - e0) / (2 * B)**2
    return -(4 * d1 - d2) / 3


def xi_formula(a, t, d):
    return -mean_r2(a) / 3 - 0.5 * (d[0]**2 + d[1]**2) * (1 - t)


# --- one Gaussian: closed forms against the general routines -------------
k = (8 * np.sqrt(2) - 2) / np.sqrt(PI)
one = optimise(np.array([1.0]))
gap_one = p_response(one, one)[2][0, 0] / p_overlap(one, one)[0, 0]
t_one = p_response(one, one)[0]
assert abs(one[0] - (k / 6)**2) < 1e-8
assert abs(total_energy(one, scf(one)[0]) + k**2 / 12) < 1e-10
assert abs(gap_one - 2 * one[0]) < 1e-8 and abs(t_one - 1) < 1e-8
unit = np.array([1.0])
t_unit, _, A_unit = p_response(unit, unit)
gap_unit = A_unit[0, 0] / p_overlap(unit, unit)[0, 0]
assert abs(gap_unit - (1 + k / 6)) < 1e-10
assert abs(t_unit - 2 / (1 + k / 6)) < 1e-10

# --- three Gaussians: round and optimised exponents ----------------------
rnd = np.array([0.3, 1.5, 7.5])
opt = optimise(rnd)
c_rnd, eps_rnd = scf(rnd)
c_opt, eps_opt = scf(opt)
E_rnd, E_opt = total_energy(rnd, c_rnd), total_energy(opt, c_opt)
assert E_opt < E_rnd and np.max(np.abs(energy_gradient(opt))) < 1e-8
t_rnd, _, A_rnd = p_response(rnd, rnd)
t_opt, amp_opt, _ = p_response(opt, opt)
assert abs(t_opt - 1) < 1e-8
assert np.max(np.abs(amp_opt + c_opt)) < 1e-6
assert abs(t_rnd - 1) > 1e-5

# residual moments against finite differences of relaxed energies
w_rnd = residual_moment(rnd, rnd)
grad_fd = np.zeros(3)
for i in range(3):
    shift = np.zeros(3)
    shift[i] = 1e-4 * rnd[i]
    up, down = rnd + shift, rnd - shift
    grad_fd[i] = (total_energy(up, scf(up)[0])
                  - total_energy(down, scf(down)[0])) / (2 * shift[i])
assert np.max(np.abs(-12 * c_rnd * w_rnd - grad_fd)) < 1e-6
first = 2 * c_rnd @ w_rnd
second = -2 * w_rnd @ np.linalg.solve(A_rnd, w_rnd)
assert abs((1 - t_rnd) - (first + second)) < 1e-10

# --- other p sets on the optimised s set ---------------------------------
t_wrong = p_response(opt, 3 * opt)[0]
assert abs(t_wrong - 1) > 1e-3
more = np.append(opt, 0.15)
t_more, _, A_more = p_response(opt, more)
w_more = residual_moment(opt, more)
assert t_more > 1 + 1e-6
assert abs(t_more - 1 - 2 * w_more @ np.linalg.solve(A_more, w_more)) < 1e-8

# --- a large set without optimisation ------------------------------------
big = 0.1 * 2.5 ** np.arange(10)
t_big = p_response(big, big)[0]
assert abs(t_big - 1) < 1e-3

# --- finite-field energies -----------------------------------------------
d0, d2 = (0.0, 0.0), (1.2, 1.6)
dist = np.hypot(*d2)
lib_s = library_integrals(opt, [])
lib_sp = library_integrals(opt, opt)
lib_rnd = library_integrals(rnd, rnd)
cases = [('s only, optimised, d=0', lib_s, opt, 0.0, d0),
         ('s only, optimised, displaced', lib_s, opt, 0.0, d2),
         ('s+p, optimised, d=0', lib_sp, opt, t_opt, d0),
         ('s+p, optimised, displaced', lib_sp, opt, t_opt, d2),
         ('s+p, round, d=0', lib_rnd, rnd, t_rnd, d0),
         ('s+p, round, displaced', lib_rnd, rnd, t_rnd, d2)]
table = []
for name, lib, a, t, d in cases:
    numeric, formula = xi_from_energies(lib, d), xi_formula(a, t, d)
    assert abs(numeric - formula) < 2e-6, (name, numeric, formula)
    table.append((name, formula, numeric))

# orbital-energy denominators without the coupling terms do not cancel
E_lib, eps_all, C = field_scf(lib_sp, 0.0, d0)
assert abs(E_lib - E_opt) < 1e-9
moments = C.conj().T @ lib_sp['grad'][1] @ C[:, 0]
t_unc = 2 * np.sum(np.abs(moments[1:])**2 / (eps_all[1:] - eps_all[0]))
assert 1 - t_unc > 0.05

si = const.e**2 * const.physical_constants['Bohr radius'][0]**2 / const.m_e


def row(values, digits=6):
    return ' '.join(f'{v:.{digits}f}' for v in values)


print(f'One Gaussian: k = {k:.6f} hartree bohr')
print(f'  optimal exponent = {one[0]:.6f} bohr^-2')
print(f'  energy at optimum = {-k**2 / 12:.6f} hartree')
print(f'  s-p gap at optimum = {gap_one:.6f} hartree, t = {t_one:.8f}')
print(f'  exponent 1 bohr^-2: gap = {gap_unit:.6f} hartree')
print(f'  exponent 1 bohr^-2: t = {t_unit:.6f}, 1-t = {1 - t_unit:.6f}')
print('Three Gaussians, round exponents (bohr^-2):', row(rnd, 1))
print('  coefficients c (bohr^-3/2):', row(c_rnd))
print(f'  energy = {E_rnd:.6f} hartree, eps = {eps_rnd:.6f} hartree')
print('  dE/dalpha (hartree bohr^2):', row(grad_fd))
print('  w (atomic units):', row(w_rnd))
print(f'  2c.w = {first:.7f}, -2w.A^-1.w = {second:.7f}')
print(f'  t = {t_rnd:.7f}, 1-t = {1 - t_rnd:.7f}')
print('Three Gaussians, optimised exponents (bohr^-2):', row(opt))
print('  coefficients c (bohr^-3/2):', row(c_opt))
print('  amplitudes A^-1 g (bohr^-3/2):', row(amp_opt))
print(f'  energy = {E_opt:.6f} hartree, eps = {eps_opt:.6f} hartree')
print(f'  <r^2> per electron = {mean_r2(opt):.6f} bohr^2')
print(f'  t with matching p = {t_opt:.8f}')
print(f'  t with p exponents tripled = {t_wrong:.6f}')
print(f'  t with matching p plus p of 0.15 bohr^-2 = {t_more:.6f}')
print(f'  t uncoupled, matching p = {t_unc:.6f}')
print(f'Ten s exponents {big[0]:.1f} to {big[-1]:.1f} bohr^-2, ratio 2.5:')
print(f'  1-t with matching p = {1 - t_big:.2e}')
print(f'  energy = {total_energy(big, scf(big)[0]):.6f} hartree')
print(f'  xi at d=0 = {-mean_r2(big) / 3:.6f} a.u.')
print(f'Gauge displacement = ({d2[0]}, {d2[1]}, 0), d = {dist:.1f} bohr')
print('Magnetisability xi (a.u.): formula | finite-field energies')
for name, formula, numeric in table:
    print(f'  {name}: {formula:.6f} | {numeric:.6f}')
print(f'One a.u. of magnetisability = {si:.6e} J T^-2')
print(f'xi, s only, d=0: {table[0][1] * si * 1e30:.3f} x 10^-30 J T^-2')
print(f'xi, s only, displaced: {table[1][1] * si * 1e30:.3f} x 10^-30 J T^-2')
print(f'xi, s+p, displaced: {table[3][1] * si * 1e30:.3f} x 10^-30 J T^-2')
print('all good')
```

Output:

```
One Gaussian: k = 5.254697 hartree bohr
  optimal exponent = 0.766996 bohr^-2
  energy at optimum = -2.300987 hartree
  s-p gap at optimum = 1.533991 hartree, t = 1.00000000
  exponent 1 bohr^-2: gap = 1.875783 hartree
  exponent 1 bohr^-2: t = 1.066221, 1-t = -0.066221
Three Gaussians, round exponents (bohr^-2): 0.3 1.5 7.5
  coefficients c (bohr^-3/2): 0.167047 0.434103 0.423882
  energy = -2.821309 hartree, eps = -0.907793 hartree
  dE/dalpha (hartree bohr^2): -0.153834 0.042193 -0.008331
  w (atomic units): 0.076742 -0.008100 0.001638
  2c.w = 0.0199952, -2w.A^-1.w = -0.0021381
  t = 0.9821429, 1-t = 0.0178571
Three Gaussians, optimised exponents (bohr^-2): 0.382943 1.998943 13.623098
  coefficients c (bohr^-3/2): 0.228018 0.490266 0.405631
  amplitudes A^-1 g (bohr^-3/2): -0.228018 -0.490266 -0.405631
  energy = -2.835680 hartree, eps = -0.903576 hartree
  <r^2> per electron = 1.127956 bohr^2
  t with matching p = 1.00000000
  t with p exponents tripled = 0.636329
  t with matching p plus p of 0.15 bohr^-2 = 1.016719
  t uncoupled, matching p = 0.693660
Ten s exponents 0.1 to 381.5 bohr^-2, ratio 2.5:
  1-t with matching p = 2.03e-05
  energy = -2.861553 hartree
  xi at d=0 = -0.394993 a.u.
Gauge displacement = (1.2, 1.6, 0), d = 2.0 bohr
Magnetisability xi (a.u.): formula | finite-field energies
  s only, optimised, d=0: -0.375985 | -0.375985
  s only, optimised, displaced: -2.375985 | -2.375985
  s+p, optimised, d=0: -0.375985 | -0.375985
  s+p, optimised, displaced: -0.375985 | -0.375985
  s+p, round, d=0: -0.412268 | -0.412268
  s+p, round, displaced: -0.447982 | -0.447982
One a.u. of magnetisability = 7.891037e-29 J T^-2
xi, s only, d=0: -29.669 x 10^-30 J T^-2
xi, s only, displaced: -187.490 x 10^-30 J T^-2
xi, s+p, displaced: -29.669 x 10^-30 J T^-2
all good
```
